# Tunnel ionization of hydrogen: static rate, cycle average and transverse spread: test program

```python
"""
Weak-field tunnelling ionization of hydrogen 1s (atomic units).

Results under test, for H = -Laplacian/2 - 1/r + F z:
  static rate            Gamma(F) = (4/F) exp(-2/(3F))       as F -> 0
  cycle average          sqrt(3F/pi) Gamma(F)  for the field F cos(phase)
  transverse momentum    density proportional to exp(-p^2/F)

Symbols: xi = r+z and eta = r-z are parabolic coordinates; Z1 and Z2 = 1-Z1
are the separation constants; E is the complex resonance energy, and the
reference width is -2 Im E. The reference uses power series of the separated
equations and outgoing boundary conditions, with no semiclassical input.
"""
import numpy as np
from mpmath import mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy, j0, k0


def tunnel_rate(field):
    return 4 / field * np.exp(-2 / (3 * field))


def regular_solution(x, energy, charge, force):
    """Regular u(x), u(0)=1, of (x u')' + (energy x/2 + charge + force x^2/4) u = 0."""
    c1, c2, c3 = charge * x, energy * x**2 / 2, force * x**3 / 4
    t1, t2, t3 = mp.mpf(1), mp.mpf(0), mp.mpf(0)
    total = t1
    small = mp.mpf(10) ** (-mp.dps)
    for k in range(1, 20000):
        new = -(c1 * t1 + c2 * t2 + c3 * t3) / (k * k)
        t1, t2, t3 = new, t1, t2
        total += new
        if k % 20 == 0 and k > 60:
            if max(abs(t1), abs(t2), abs(t3)) < small:
                return total
    raise RuntimeError("power series did not converge")


def stark_resonance(field_percent):
    """Return width, real energy, Z1 and mean xi for F = field_percent/100."""
    with mp.workdps(40 + 100 // field_percent):
        F = mp.mpf(field_percent) / 100
        xi_end = 1 / F + 40
        eta_end = (2 / F + 40) * mp.expjpi(mp.mpf(1) / 3)

        def residual(E, Z1):
            return (regular_solution(xi_end, E, Z1, -F),
                    regular_solution(eta_end, E, 1 - Z1, F))

        E, Z1 = mp.mpf(-1) / 2, mp.mpf(1) / 2 + F / 2
        h = mp.mpf(10) ** (-(mp.dps // 3))
        tolerance = mp.mpf(10) ** (-(mp.dps // 2))
        for _ in range(40):
            a, b = residual(E, Z1)
            aE, bE = residual(E + h, Z1)
            aZ, bZ = residual(E, Z1 + h)
            aE, bE, aZ, bZ = (aE-a)/h, (bE-b)/h, (aZ-a)/h, (bZ-b)/h
            det = aE * bZ - aZ * bE
            dE = (-a * bZ + b * aZ) / det
            dZ = (-b * aE + a * bE) / det
            E, Z1 = E + dE, Z1 + dZ
            if abs(dE) + abs(dZ) < tolerance:
                break
        else:
            raise RuntimeError("Newton iteration did not converge")

        # The flux per unit xi is proportional to |f(xi)|^2.
        nodes, weights = np.polynomial.legendre.leggauss(40)
        xi = 20 * (nodes + 1)
        density = np.array([float(abs(regular_solution(
            mp.mpf(float(x)), E, Z1, -F)) ** 2) for x in xi])
        mean_xi = np.sum(weights * xi * density) / np.sum(weights * density)
        return (float(-2 * mp.im(E)), float(mp.re(E)),
                float(mp.re(Z1)), float(mean_xi))


# Static rate against the resonance width
percents = (1, 2, 4)
resonances = {n: stark_resonance(n) for n in percents}
ratios = {n: resonances[n][0] / tunnel_rate(n / 100) for n in percents}
limit_ratio = (8 * ratios[1] - 6 * ratios[2] + ratios[4]) / 3
assert abs(limit_ratio - 1) < 0.005
assert ratios[4] < ratios[2] < ratios[1] < 1

# Energy shift, separation constant and mean xi at weak field
shift_coefficient = (resonances[1][1] + 0.5) / 0.01**2
shift_coefficient_2 = (resonances[2][1] + 0.5) / 0.02**2
separation_slope = (resonances[1][2] - 0.5) / 0.01
xi_slope = (1 - resonances[1][3]) / 0.01
assert abs(shift_coefficient_2 / shift_coefficient - 1) < 0.03
assert abs(separation_slope - 0.5) < 0.01
assert abs(xi_slope - 2) < 0.2

# Barrier integral with the full radial momentum and its true turning point
weak_field, eta_match = mp.mpf(10) ** -6, mp.mpf(100)


def momentum_squared(eta):
    return (-mp.mpf(1)/4 + 1/(2*eta) + 1/(4*eta**2) + weak_field*eta/4)


with mp.workdps(25):
    turning = mp.findroot(momentum_squared, 1 / weak_field - 2)
    points = [eta_match * 10**j for j in range(4)] + [turning]
    barrier_numeric = 2 * mp.quad(
        lambda eta: mp.re(mp.sqrt(-momentum_squared(eta))), points)
    barrier_formula = (2 / (3 * weak_field) - eta_match
                       - mp.log(4 / (weak_field * eta_match)))
    barrier_error = float(barrier_numeric - barrier_formula)
assert abs(barrier_error) < 0.02

# Connection of the outgoing wave through a linear turning point
distance = 20.0
action = 2 / 3 * distance**1.5
ai_in, _, bi_in, _ = airy(distance)
ai_out, _, bi_out, _ = airy(-distance)
connection = (abs(bi_out + 1j * ai_out)**2
              / (abs(bi_in + 1j * ai_in)**2 * np.exp(-2 * action)))
assert abs(connection - 1) < 0.01


# Average over the field cycle, from its definition
def average_ratio(field):
    def relative_rate(phase):
        c = np.cos(phase)
        return np.exp(-2 / (3 * field) * (1 / c - 1)) / c if c > 1e-12 else 0.0
    return 2 / np.pi * quad(relative_rate, 0, np.pi / 2,
                            epsabs=1e-12, epsrel=1e-10, limit=200)[0]


F = 0.04
average_numeric = average_ratio(F)
average_bessel = 8 / (np.pi * F) * k0(2 / (3 * F)) / tunnel_rate(F)
average_formula = np.sqrt(3 * F / np.pi)
assert abs(average_numeric / average_bessel - 1) < 1e-7
assert abs(average_numeric / average_formula - 1) < 0.01
assert abs(average_ratio(0.004) / np.sqrt(3 * 0.004 / np.pi) - 1) < 0.001

# Momentum density of the outgoing wave on a distant plane z = -plane
plane = 10000.0
step = 0.02
rho = np.arange(0, 900, step)
eta = plane + np.sqrt(plane**2 + rho**2)
xi = rho**2 / eta
wave = (np.exp(-xi / 2 + 1j * (F * eta - 1)**1.5 / (3 * F))
        / (np.sqrt(eta) * (F * eta - 1)**0.25))
momenta = np.array([0.0, 0.1, 0.2, 0.3])
amplitudes = np.array([np.sum(rho * j0(p * rho) * wave) * step for p in momenta])
momentum_density = np.abs(amplitudes / amplitudes[0])**2
gaussian = np.exp(-momenta**2 / F)
assert np.max(np.abs(momentum_density / gaussian - 1)) < 0.02

# Worked example
wavelength_nm = 4000.0
au_time = const.physical_constants["atomic unit of time"][0]
au_field = const.physical_constants["atomic unit of electric field"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
period_s = wavelength_nm * 1e-9 / const.c
omega = 2 * np.pi / period_s * au_time
intensity = 0.5 * const.epsilon_0 * const.c * (F * au_field)**2 / 1e4
rate = tunnel_rate(F)
average_rate = average_formula * rate
cycle_probability = average_rate * period_s / au_time
assert omega / F < 0.5 and cycle_probability < 0.01

print("RESONANCE REFERENCE")
for n in percents:
    print(f"F = {n/100:.2f} a.u.: formula rate = {tunnel_rate(n/100):.5e} a.u.")
    print(f"  resonance width = {resonances[n][0]:.5e} a.u.")
    print(f"  width / formula = {ratios[n]:.5f} (no unit)")
print(f"width / formula extrapolated to F=0 = {limit_ratio:.5f} (no unit)")
print(f"(1 - width/formula)/F at F=0.01 = {(1-ratios[1])/0.01:.3f} a.u.")
print(f"energy shift / F^2 at F=0.01 = {shift_coefficient:.4f} a.u.")
print(f"(Z1 - 1/2)/F at F=0.01 = {separation_slope:.5f} a.u.")
print(f"mean xi at F=0.01 = {resonances[1][3]:.5f} a.u.")
print(f"(1 - mean xi)/F at F=0.01 = {xi_slope:.4f} a.u.")
print("STEP CHECKS")
print(f"barrier test field = {float(weak_field):.1e} a.u.")
print(f"barrier test matching eta = {float(eta_match):.0f} a.u.")
print(f"barrier integral minus formula = {barrier_error:.5f} (no unit)")
print(f"Airy connection factor = {connection:.5f} (no unit)")
for p, d, g in zip(momenta[1:], momentum_density[1:], gaussian[1:]):
    print(f"p = {p:.1f} a.u.: density/peak = {d:.5f}, Gaussian = {g:.5f}")
print("WORKED EXAMPLE")
print(f"peak field F = {F:.2f} a.u.")
print(f"wavelength = {wavelength_nm:.0f} nm")
print(f"peak intensity = {intensity:.4e} W/cm^2")
print(f"angular frequency = {omega:.5f} a.u.")
print(f"Keldysh parameter omega/F = {omega/F:.4f} (no unit)")
print(f"leading estimate 1/(2F) of tunnel exit distance = {1/(2*F):.2f} a.u.")
print(f"exponent 2/(3F) = {2/(3*F):.4f} (no unit)")
print(f"prefactor 4/F = {4/F:.1f} a.u.")
print(f"static formula rate = {rate:.4e} a.u.")
print(f"static formula rate = {rate/au_time:.4e} 1/s")
print(f"static resonance rate = {resonances[4][0]/au_time:.4e} 1/s")
print(f"formula / resonance rate = {1/ratios[4]:.4f} (no unit)")
print(f"cycle factor sqrt(3F/pi) = {average_formula:.5f} (no unit)")
print(f"cycle factor by quadrature = {average_numeric:.5f} (no unit)")
print(f"cycle-averaged formula rate = {average_rate:.4e} a.u.")
print(f"cycle-averaged formula rate = {average_rate/au_time:.4e} 1/s")
print(f"optical period = {period_s*1e15:.3f} fs")
print(f"formula ionization probability per cycle = {cycle_probability:.4e} (no unit)")
print(f"spread of one transverse component at peak field = {np.sqrt(F/2):.5f} a.u.")
print(f"rms transverse momentum at peak field, formula = {np.sqrt(F):.5f} a.u.")
print(f"rms at peak field from resonance = {np.sqrt(F*resonances[4][3]):.5f} a.u.")
print(f"mean transverse energy F/2 at peak field = {F/2:.4f} a.u.")
print(f"mean transverse energy F/2 at peak field = {F/2*hartree_ev:.4f} eV")
print("all tests passed")
```

Output:

```
RESONANCE REFERENCE
F = 0.01 a.u.: formula rate = 4.45753e-27 a.u.
  resonance width = 4.07077e-27 a.u.
  width / formula = 0.91323 (no unit)
F = 0.02 a.u.: formula rate = 6.67648e-13 a.u.
  resonance width = 5.54590e-13 a.u.
  width / formula = 0.83066 (no unit)
F = 0.04 a.u.: formula rate = 5.77775e-06 a.u.
  resonance width = 3.89270e-06 a.u.
  width / formula = 0.67374 (no unit)
width / formula extrapolated to F=0 = 0.99855 (no unit)
(1 - width/formula)/F at F=0.01 = 8.677 a.u.
energy shift / F^2 at F=0.01 = -2.2556 a.u.
(Z1 - 1/2)/F at F=0.01 = 0.50033 a.u.
mean xi at F=0.01 = 0.98083 a.u.
(1 - mean xi)/F at F=0.01 = 1.9165 a.u.
STEP CHECKS
barrier test field = 1.0e-06 a.u.
barrier test matching eta = 100 a.u.
barrier integral minus formula = -0.00751 (no unit)
Airy connection factor = 0.99763 (no unit)
p = 0.1 a.u.: density/peak = 0.77884, Gaussian = 0.77880
p = 0.2 a.u.: density/peak = 0.36793, Gaussian = 0.36788
p = 0.3 a.u.: density/peak = 0.10540, Gaussian = 0.10540
WORKED EXAMPLE
peak field F = 0.04 a.u.
wavelength = 4000 nm
peak intensity = 5.6151e+13 W/cm^2
angular frequency = 0.01139 a.u.
Keldysh parameter omega/F = 0.2848 (no unit)
leading estimate 1/(2F) of tunnel exit distance = 12.50 a.u.
exponent 2/(3F) = 16.6667 (no unit)
prefactor 4/F = 100.0 a.u.
static formula rate = 5.7777e-06 a.u.
static formula rate = 2.3886e+11 1/s
static resonance rate = 1.6093e+11 1/s
formula / resonance rate = 1.4843 (no unit)
cycle factor sqrt(3F/pi) = 0.19544 (no unit)
cycle factor by quadrature = 0.19402 (no unit)
cycle-averaged formula rate = 1.1292e-06 a.u.
cycle-averaged formula rate = 4.6683e+10 1/s
optical period = 13.343 fs
formula ionization probability per cycle = 6.2287e-04 (no unit)
spread of one transverse component at peak field = 0.14142 a.u.
rms transverse momentum at peak field, formula = 0.20000 a.u.
rms at peak field from resonance = 0.19297 a.u.
mean transverse energy F/2 at peak field = 0.0200 a.u.
mean transverse energy F/2 at peak field = 0.5442 eV
all tests passed
```
